\section*{Path-length straggling for power-law nuclear scattering with m = 1/2}

\section{Problem}

An ion of mass $M_1$ and initial energy $E_0$ slows down in a random, uniform target of atoms of mass $M_2$ and number density $N$. It loses energy only in elastic collisions with target atoms initially at rest. The cross section for an energy transfer $T$ at ion energy $E$ is the power law with $m=1/2$,
\begin{equation}
d\sigma=C\,E^{-1/2}T^{-3/2}\,dT,\qquad 0<T<\gamma E,\qquad
\gamma=\frac{4M_1M_2}{(M_1+M_2)^2},
\label{law}
\end{equation}
taken to hold down to $E=0$. Let $s$ be the total path length travelled to rest, measured along the track. Find the relative variance $V/R^2$, where $R=\langle s\rangle$ and $V=\langle s^2\rangle-R^2$, in small-loss theory, that is, to leading order in $T/E$. Then find how good this approximation is.

\section{A tempting solution}

The stopping cross section is
\begin{equation}
S=\int T\,d\sigma=CE^{-1/2}\int_0^{\gamma E}T^{-1/2}dT
=CE^{-1/2}\,2(\gamma E)^{1/2}=2C\gamma^{1/2}.
\label{S}
\end{equation}
It does not depend on energy, so the mean loss per unit path is constant and $R=E_0/(NS)$. The fluctuation of the loss is governed by
\begin{equation}
W=\int T^2d\sigma=CE^{-1/2}\int_0^{\gamma E}T^{1/2}dT
=\tfrac23C\gamma^{3/2}E=\tfrac13\gamma ES .
\label{W}
\end{equation}
Independent collisions add their variances, so the energy variance grows by $NW$ per unit path. With $W_0=W(E_0)$, the energy variance at the end of the mean path is then $NW_0R$. Dividing by $(NS)^2$ turns energy into path:
\begin{equation}
\frac{V}{R^2}\overset{?}{=}\frac{NW_0R}{(NS)^2R^2}
=\frac{NW_0}{(NS)^2}\,\frac{NS}{E_0}=\frac{W_0}{SE_0}=\frac{\gamma}{3}.
\label{wrong}
\end{equation}

\section{The fault}

The error is the use of $W_0$ along the whole path. The constancy of $S$ does not carry over to $W$. The largest transfer is $\gamma E$, which shrinks as the ion slows, and (\ref{W}) shows that $W$ falls in proportion to $E$. On the mean trajectory $E$ drops linearly from $E_0$ to zero, so the path average of $W$ is $W_0/2$, and (\ref{wrong}) is too large by a factor of two.

Halving it repairs the estimate, but leaves a gap: the argument assigns an energy spread to ions at a point where it also sets their mean energy to zero, although no ion has negative energy. In fact some ions have stopped before that point and others are still moving. An equation for the path length itself avoids this.

\section{Solution}

\subsection{Equations for the moments}

Let the ion first travel a short distance $\delta s$. It suffers a collision with transfer in $dT$ with probability $N\,\delta s\,d\sigma$, after which its remaining mean path is $R(E-T)$. To first order in $\delta s$,
\begin{equation}
R(E)=\delta s+R(E)-N\delta s\int d\sigma\,[R(E)-R(E-T)] .
\end{equation}
The total cross section diverges at small $T$. One may cut off the soft collisions and remove the cut at the end, since the bracket vanishes as $T$ and the integral converges. Cancelling $R(E)$ and dividing by $\delta s$ gives
\begin{equation}
N\int d\sigma\,\Delta R=1,\qquad \Delta R=R(E)-R(E-T).
\label{first}
\end{equation}
For the second moment $M=\langle s^2\rangle$, write $s=\delta s+s'$, so that $s^2=s'^2+2s'\delta s$ to first order. The same steps give
\begin{equation}
N\int d\sigma\,[M(E)-M(E-T)]=2R(E).
\label{second}
\end{equation}
Now put $M=V+R^2$. Because $R(E-T)=R(E)-\Delta R$,
\begin{equation}
R(E)^2-R(E-T)^2=2R(E)\Delta R-(\Delta R)^2 ,
\end{equation}
and (\ref{second}) becomes
\begin{equation}
N\int d\sigma[V(E)-V(E-T)]+2R(E)\,N\!\int d\sigma\,\Delta R
-N\int d\sigma(\Delta R)^2=2R(E).
\end{equation}
By (\ref{first}) the second term equals the right-hand side. What remains is
\begin{equation}
N\int d\sigma\,[V(E)-V(E-T)]=N\int d\sigma\,(\Delta R)^2 .
\label{identity}
\end{equation}
Each collision contributes the square of the mean path it removes. No small-loss approximation has been made so far.

\subsection{Small losses}

To leading order in $T$, $\Delta R\simeq R'T$ and $V(E)-V(E-T)\simeq V'T$, where the prime is $d/dE$. Equations (\ref{first}) and (\ref{identity}) become $NSR'=1$ and $NSV'=NW(R')^2$. Hence
\begin{equation}
R'=\frac1{NS},\qquad
V'=\frac{NW}{(NS)^3}=\frac{N}{N^3S^3}\,\frac{\gamma ES}{3}
=\frac{\gamma E}{3N^2S^2}.
\label{small}
\end{equation}
An ion at rest travels no further, so $R(0)=V(0)=0$. Integration from $0$ to $E$ gives
\begin{equation}
R=\frac{E}{NS},\qquad V=\frac{\gamma E^2}{6N^2S^2},\qquad
\boxed{\frac{V}{R^2}=\frac{\gamma}{6}}.
\label{result}
\end{equation}
The relative standard deviation is $\sqrt{\gamma/6}$. Neither $C$, $N$ nor the energy appears: they set the length scale, while the masses set the relative spread.

\section{How small must the losses be?}

For this law the moment equations can be solved without expanding. With $T=xE$,
\begin{equation}
d\sigma=CE^{-1/2}(xE)^{-3/2}E\,dx=\frac{C}{E}\,x^{-3/2}dx,\qquad 0<x<\gamma .
\label{scaled}
\end{equation}
The rate of collisions with a given fractional loss scales as $1/E$. Multiplying the initial energy by a factor therefore multiplies every path length by the same factor, so $R\propto E$ and $V=vE^2$. For linear $R$, $\Delta R=R'T$ holds without approximation, and (\ref{first}) again gives $R=E/(NS)$. Since $E^2-(E-T)^2=2ET-T^2$, (\ref{identity}) reads
\begin{equation}
Nv\,(2ES-W)=\frac{NW}{(NS)^2}.
\end{equation}
Dividing by $N$, solving for $v$ and using $R^2=E^2/(NS)^2$,
\begin{equation}
\frac{V}{R^2}=v\,(NS)^2=\frac{W}{2ES-W}
=\frac{\gamma/3}{2-\gamma/3}=\frac{\gamma}{6-\gamma}
=\frac{\gamma}{6}+\frac{\gamma^2}{36}+\dots
\label{full}
\end{equation}
The small-loss answer is the first term in $\gamma$. It dropped $T^2$ beside $2ET$ and is low by the fraction $\gamma/6$ of the full variance. Both forms vanish as $\gamma\to0$, for very unequal masses. For equal masses, $\gamma=1$, they give $1/6$ and $1/5$.

A simulation supports (\ref{full}). It draws the collisions from (\ref{law}) with centre-of-mass kinematics and treats the very softest ones as a steady loss. For $M_1/M_2=10$, where $\gamma=0.3306$, 40\,000 ions gave a relative variance of 0.0583. Equation (\ref{full}) gives 0.0583 and $\gamma/6$ gives 0.0551.

\section{Example: arsenic into amorphous silicon}

Take arsenic ($Z_1=33$, $M_1=74.92$ u) at $E_0=100$ keV in amorphous silicon ($Z_2=14$, $M_2=28.09$ u) with the rough density $N=49$ nm$^{-3}$. The constant $C$ comes from Thomas--Fermi scaling,
\begin{equation}
d\sigma=\pi a^2\frac{f(t^{1/2})}{2t^{3/2}}\,dt,\qquad
t=\frac{\varepsilon^2T}{\gamma E},\qquad
\varepsilon=\kappa E,\qquad
\kappa=\frac{aM_2}{Z_1Z_2e^2(M_1+M_2)},
\label{tf}
\end{equation}
where $e^2$ stands for $e^2/4\pi\epsilon_0$, $a=0.8853\,a_0(Z_1^{2/3}+Z_2^{2/3})^{-1/2}=0.01168$ nm and $a_0$ is the Bohr radius. The $m=1/2$ law is $f=0.327$, a constant. Then $t^{-3/2}dt=(\varepsilon^2/\gamma E)^{-1/2}T^{-3/2}dT=(\gamma^{1/2}/\kappa)E^{-1/2}T^{-3/2}dT$, so $C=0.327\,\pi a^2\gamma^{1/2}/(2\kappa)=13.03$ eV\,nm$^2$.

With $\gamma=0.7933$, (\ref{S}) gives $S=2\times13.03\times\sqrt{0.7933}=23.2$ eV\,nm$^2$ and $NS=1138$ eV/nm. The mean path is $10^5/1138=87.9$ nm. The three answers for its spread are:
\begin{itemize}
\item the faulty $\gamma/3=0.264$, a standard deviation of $87.9\sqrt{0.264}=45$ nm;
\item small-loss theory, $\gamma/6=0.132$, or 32.0 nm;
\item the full solution, $\gamma/(6-\gamma)=0.152$, or 34.3 nm.
\end{itemize}
The simulation with 40\,000 ions gave 0.153. Here $\gamma$ is not small, and the small-loss variance is 13\% below the full one; the standard deviation is 7\% below.

\subsection{From path length to depth}

A doping profile records depth, not path length, and the ion turns at each collision. Let $\phi$ be its deflection and $\mu=M_2/M_1$. The momenta before and after have squares $2M_1E$ and $2M_1(E-T)$, and the recoil has $2M_2T$. The law of cosines gives
\begin{equation}
\cos\phi=\frac{2M_1E+2M_1(E-T)-2M_2T}{4M_1\sqrt{E(E-T)}}
=\frac{1-(1+\mu)x/2}{\sqrt{1-x}} .
\end{equation}
Let $\eta$ be the cosine between the direction of motion and the inward surface normal. In an infinite medium the mean depth gained is $pE\eta$, by the scaling above and because the azimuthal average of the new $\eta$ is $\eta\cos\phi$. A path element adds depth $\eta\,\delta s$, so the argument leading to (\ref{first}) gives
\begin{equation}
NCp\int_0^\gamma\left[1-(1-x)\cos\phi\right]x^{-3/2}dx=1 .
\end{equation}
For the mean square depth the source $2R$ of (\ref{second}) becomes $2\eta\,(pE\eta)=\tfrac23pE\,[1+2P_2(\eta)]$, with $P_2(\eta)=(3\eta^2-1)/2$. The azimuthal average of $P_2$ after a collision is $P_2(\cos\phi)P_2(\eta)$. Writing the mean square depth as $E^2[a_0'+a_2'P_2(\eta)]$ and matching the two angular parts,
\begin{align}
NCa_0'\int_0^\gamma[1-(1-x)^2]\,x^{-3/2}dx&=\tfrac23p,\\
NCa_2'\int_0^\gamma[1-(1-x)^2P_2(\cos\phi)]\,x^{-3/2}dx&=\tfrac43p .
\end{align}
At normal incidence $\eta=1$, and the relative variance of depth is $(a_0'+a_2')/p^2-1$. For the example the mean depth is 0.888 of the mean path, or 78 nm, and the relative variance is 0.165, a standard deviation of 32 nm. The simulation gave 0.888 and 0.166. Fewer than 0.01\% of its ions crossed back through the surface plane, so the infinite medium is adequate here.

\subsection{The real implant}

Arsenic is a common donor implant in silicon. An energy of 100 keV is realistic, though well above that used for the shallowest junctions. Two assumptions of the model fail noticeably. First, $f$ is not constant. A standard Thomas--Fermi form, due to Winterbon, Sigmund and Sanders, is $f(y)=\lambda y^{1/3}[1+(2\lambda y^{4/3})^{2/3}]^{-3/2}$ with $\lambda=1.309$. Locally $f\propto y^{1-2m}$, and the hardest collision has $y=\varepsilon$. There $m$ is 0.66 at the initial $\varepsilon=0.479$ and 0.41 at a tenth of that energy, so $m=1/2$ is a compromise over the slowing down. Using this $f$ in the small-loss integrals lowers the mean path from 88 to 78 nm and the relative variance from 0.132 to 0.116. The direction of the shift in path depends on the screening. The Ziegler--Biersack--Littmark (ZBL) universal potential screens more strongly and gives $S=24$ instead of 29 eV\,nm$^2$ at 100 keV. With it the small-loss mean path rises to about 95 nm, while the relative variance still falls, to about 0.11.

Second, the ion also loses energy to electrons. The Lindhard--Scharff estimate,
\begin{equation}
S_e=Z_1^{1/6}\,\frac{8\pi e^2a_0Z_1Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,\frac{v}{v_0},
\end{equation}
with $v$ the ion speed and $v_0$ the Bohr velocity, is 5.7 eV\,nm$^2$ at 100 keV, or 20\% of the screened nuclear value. Added to $S$ as a friction without fluctuations of its own, it brings the mean path to 69 nm and the relative variance to 0.096, a standard deviation of 21 nm, for the Thomas--Fermi form; with the ZBL potential the same friction gives about 82 nm and 0.09. These are small-loss estimates of path length, not measured ranges, and they leave out the finite-loss correction, which is not negligible at this $\gamma$: solving (\ref{first}) and (\ref{identity}) numerically with the Thomas--Fermi $f$ and the friction gives about 67 nm and 0.11. The finite-loss correction raises the variance of the pure power law, whereas these two effects lower it, so agreement of $\gamma/6$ with a measured profile would not by itself confirm the model. A profile records depth, and with finite losses, deflection, screening and friction all included the relative variance of depth comes out near 0.13 for both potentials, close to $\gamma/6$ by compensation, while the mean depth is about 59 nm (Thomas--Fermi) or 70 nm (ZBL). In crystalline silicon, ions steered along open channels can travel much deeper; the random target excludes them, and their effect is not estimated here. The remaining digits are in the numerical output.

\section*{Computed results}
\begin{verbatim}
INPUTS: As into amorphous Si
Atomic numbers Z1, Z2: 33, 14
Masses M1, M2: 74.92, 28.09 u
Ion energy: 100000 eV
Atomic density (rough): 49.0 nm^-3
Reduced stopping for m=1/2: 0.327
POWER LAW
gamma: 0.7933
Screening length: 0.01168 nm
Reduced energy at E0: 0.479
C: 13.033 eV nm^2
Stopping cross section S: 23.216 eV nm^2
Second moment W at E0: 6.1393e+05 eV^2 nm^2
Stopping power N S: 1137.6 eV/nm
Mean path: 87.91 nm
Small-loss relative variance, integrated: 0.13222
gamma/6: 0.13222
Small-loss relative std: 0.3636
Small-loss path std: 31.96 nm
FULL TRANSPORT, SAME POWER LAW
gamma/(6-gamma): 0.15237
Full path std: 34.31 nm
Small-loss/full variance: 0.8678
Simulated ions per case: 40000
Simulated relative variance: 0.15330
Second case, M1/M2: 10
Second case, gamma: 0.3306
Second case, gamma/6: 0.05510
Second case, gamma/(6-gamma): 0.05831
Second case, simulated: 0.05832
DEFLECTION, SAME POWER LAW
Mean depth/mean path: 0.8876
Mean depth: 78.03 nm
Depth relative variance: 0.1651
Depth std: 31.71 nm
Simulated mean depth/mean path: 0.8881
Simulated depth rel. variance: 0.1661
Ions crossing surface plane: 0.00 percent
OTHER NEGLECTED EFFECTS, SMALL-LOSS ESTIMATES
Local m at reduced energy 0.479: 0.664
Local m at reduced energy 0.0479: 0.409
Screened nuclear S at E0: 28.689 eV nm^2
Electronic S at E0: 5.692 eV nm^2
Electronic/screened nuclear S: 0.198
Screened: mean path: 77.68 nm
Screened: relative variance: 0.11562
Screened + electronic: mean path: 68.96 nm
Screened + electronic: relative variance: 0.09596
Screened + electronic: std: 21.36 nm
\end{verbatim}
